WITTEN INDEX AND ITS TEMPERATURE DEPENDENCE WITH A CONTINUUM

1. Conventions and premises

Let W(x) be a real smooth function on the line, and let

A = d/dx + W, A† = −d/dx + W,
H₋ = A†A = −d²/dx² + W² − W′,
H₊ = AA† = −d²/dx² + W² + W′.

Here A is a closed operator and A† its adjoint, so H₋ and H₊ are self-adjoint and non-negative. W has the unit 1/length, H∓ the unit 1/length², and β > 0 the unit length². For a quantum particle of mass m at temperature T with Hamiltonians ħ²H∓/(2m), the Boltzmann operators are exp(−βH∓) with β = ħ²/(2m k_B T). The index at finite β is

Δ(β) = Tr[exp(−βH₋) − exp(−βH₊)].

Write W₊ and W₋ for the limits of W at x → +∞ and x → −∞, and set sgn 0 = 0. Two cases are treated.

Case D (discrete): |W| → ∞ at both ends, both spectra are discrete, and exp(−βH₋) and exp(−βH₊) each have a finite trace.

Case C (continuum): W and all its derivatives are bounded, W₊ and W₋ are finite, W′ → 0 at both ends, and N = ∫|W′| dx is finite.

2. Discrete spectrum

Let H₋φ = Eφ with E > 0 and ‖φ‖ = 1. Then H₊(Aφ) = AA†Aφ = E(Aφ), and ‖Aφ‖² = ⟨φ, A†Aφ⟩ = E. Hence Aφ/√E is a normalised eigenfunction of H₊ with the same E. The map A†/√E inverts this one, because A†Aφ/E = φ. Positive levels therefore have equal multiplicities in H₋ and H₊ and cancel in the trace. With n₀(∓) the number of normalisable zero modes of H∓,

Δ(β) = n₀(−) − n₀(+).

If H₋φ = 0, then ‖Aφ‖² = 0, so φ′ = −Wφ and φ ∝ exp(−∫W dx). Since |W| → ∞, this is normalisable exactly when W is positive at +∞ and negative at −∞. If H₊φ = 0, then A†φ = 0 and φ ∝ exp(+∫W dx), which is normalisable exactly when both signs are reversed. If the two signs are equal, neither function is normalisable. All cases are contained in

Δ(β) = n₀(−) − n₀(+) = [sgn W(+∞) − sgn W(−∞)]/2,

which is independent of β.

3. Continuum: the trace of the difference

In case C the trace is taken of the difference of the two operators. Let K∓(x,y;β) be the kernel of exp(−βH∓), and let

g(x;t) = exp(−x²/4t)/√(4πt)

be the kernel of exp(t d²/dx²). With c = sup|W′| the potentials satisfy W² ∓ W′ ≥ −c, so the Feynman–Kac formula gives

0 ≤ K∓(x,y;t) ≤ exp(ct) g(x−y;t).

Differentiating exp[−(β−s)H₋] exp(−sH₊) with respect to s, integrating from 0 to β, and using H₊ − H₋ = 2W′ gives

exp(−βH₋) − exp(−βH₊) = 2 ∫₀^β ds exp[−(β−s)H₋] W′ exp(−sH₊).

Split W′ into |W′|^½ · sgn W′ · |W′|^½. The squared Hilbert–Schmidt norm of exp(−tH∓)|W′|^½ is ∫|W′(z)| K∓(z,z;2t) dz ≤ N exp(2ct)/√(8πt). The trace norm of the integrand is thus bounded by a constant times (β−s)^(−1/4) s^(−1/4), which is integrable. The difference is therefore trace class, and Δ(β) is the integral over x of

d(x;β) = K₋(x,x;β) − K₊(x,x;β).

The same formula fixes the value at small β. Since ∫g(x−z;β−s) g(z−x;s) dx = g(0;β) = 1/√(4πβ),

|Δ(β)| ≤ 2β N exp(cβ)/√(4πβ) = N exp(cβ) √(β/π),

so Δ(β) → 0 as β → 0.

4. Continuum: the β-derivative is a boundary term

For φ in the domain of A, both A exp(−βH₋)φ and exp(−βH₊)Aφ solve ∂χ/∂β = −H₊χ with the same initial value Aφ. Hence A exp(−βH₋) = exp(−βH₊)A. Call the kernel of this operator G(x,y;β). From the left-hand form,

G(x,y;β) = [∂/∂x + W(x)] K₋(x,y;β).

Then H₋ exp(−βH₋) = A†[A exp(−βH₋)] has the kernel [−∂/∂x + W(x)]G. Likewise H₊ exp(−βH₊) = [exp(−βH₊)A]A† has, after an integration by parts in y, the kernel [∂/∂y + W(y)]G. Therefore

∂(K₋ − K₊)/∂β = −[−∂/∂x + W(x)]G + [∂/∂y + W(y)]G
= (∂/∂x + ∂/∂y)G + [W(y) − W(x)]G.

At y = x the last term vanishes and the first is a total derivative:

∂d(x;β)/∂β = (d/dx) G(x,x;β).

Integration over −L < x < L and β₁ < β < β₂ gives

∫ from −L to L of [d(x;β₂) − d(x;β₁)] dx = ∫ from β₁ to β₂ of [G(L,L;β) − G(−L,−L;β)] dβ. (1)

5. Continuum: the boundary values

Consider x → +∞. Put v(z) = W(z)² − W′(z) − W₊², which is bounded and tends to 0 as z → +∞. Since H₋ = −d²/dx² + W₊² + v,

K₋(x,y;β) = exp(−βW₊²) g(x−y;β) − ∫₀^β ds ∫dz exp[−(β−s)W₊²] g(x−z;β−s) v(z) K₋(z,y;s).

Apply ∂/∂x + W(x) and set y = x. Because ∂g/∂x vanishes at zero separation, the first term yields W(x) exp(−βW₊²)/√(4πβ).

For the second term, maximising |x| exp(−x²/8t) at x² = 4t gives

|∂g(x;t)/∂x| ≤ √(2/e) t^(−½) g(x;2t).

With z = x + ζ and M = sup|W|, the second term is at most

exp(cβ) ∫₀^β ds ∫dζ |v(x+ζ)| {√(2/e)(β−s)^(−½) g(ζ;2(β−s)) + M g(ζ;β−s)} g(ζ;s).

If |v| is replaced by its supremum, the ζ-integrals become g(0;2β−s) and g(0;β), and the remaining s-integral is finite. Since v(x+ζ) → 0 for each ζ, dominated convergence sends the second term to 0. The same argument with W₋ holds at −∞, so

G(x,x;β) → W± exp(−βW±²)/√(4πβ) as x → ±∞.

The bounds are uniform for β between β₁ and β₂, so L → ∞ may be taken in (1) under the β-integral. Letting β₁ → 0 and using Δ(0⁺) = 0,

Δ(β) = ∫₀^β db [W₊ exp(−bW₊²) − W₋ exp(−bW₋²)]/√(4πb).

For w ≠ 0 the substitution u = |w|√b gives

∫₀^β w exp(−bw²)/√(4πb) db = (sgn w/√π) ∫ from 0 to |w|√β of exp(−u²) du = ½ erf(w√β),

and for w = 0 both sides vanish. The result is

Δ(β) = [erf(W₊√β) − erf(W₋√β)]/2. (2)

As β → ∞, (2) tends to [sgn W₊ − sgn W₋]/2. If both limits are non-zero, this is again n₀(−) − n₀(+), since exp(∓∫W dx) then grows or decays exponentially at each end and the sign argument of section 2 applies. If W₋ = 0 and W₊ ≠ 0, the limit is ½ sgn W₊. If W₊ = 0 and W₋ ≠ 0, it is −½ sgn W₋. In these two cases the low-temperature limit is ±1/2.

6. The Fokker–Planck operator

An overdamped Brownian particle with diffusion coefficient D in a potential U(x) at temperature T has a probability density P(x,t) obeying

∂P/∂t = D (∂/∂x)[∂P/∂x + U′P/(k_B T)].

Set W = U′/(2k_B T) and P = exp[−U/(2k_B T)] ψ. The bracket becomes exp[−U/(2k_B T)] Aψ, and its derivative is −exp[−U/(2k_B T)] A†Aψ. Thus ∂ψ/∂t = −D H₋ψ, and β is now Dt. The probability density for return to the starting point x is K₋(x,x;Dt), because the exponential prefactors cancel at equal points. Replacing U by −U changes W into −W and H₋ into H₊. Hence Δ(Dt) is the return density in U minus that in −U, integrated over all starting points.

7. Numerical illustration: a tilted double well

Take a model mobile ion in a gate oxide, treated as a Brownian particle on an infinite line at T = 400 K. Constant forces draw it from both sides towards a sheet at x = 0, a short-range repulsion splits the well, and a uniform field tilts it. With ξ = x/a, the assumed potential is

U(x) = 2k_B T κa [ln cosh ξ − 2 tanh²ξ + ηξ],

which gives

W(x) = κ[4 tanh³ξ − 3 tanh ξ + η], W₊ = κ(1+η), W₋ = −κ(1−η).

The assumed parameters are a = 1 nm, κ = 2 nm⁻¹, η = 0.25 and D = 1 nm²/s. W is a polynomial in tanh ξ, so it meets the premises of case C.

With tanh ξ = cos θ, the condition W = 0 reads cos 3θ = −η. Its three solutions lie at x = −1.50 nm, 0.0843 nm and 1.16 nm. As W rises from W₋ < 0 to W₊ > 0 through three simple zeros, the outer points are minima and the middle one is a maximum. The barrier is 4.67 k_B T seen from the left well and 2.03 k_B T seen from the right well.

The far slopes of U are 2k_B T W₊ = 172 meV/nm and 2k_B T W₋ = −103 meV/nm. Equation (2) with β = Dt gives:

t = 0.05 s: Δ = 0.4678
t = 0.2 s: Δ = 0.7717
t = 1 s: Δ = 0.9828

A direct evaluation of the trace confirms the middle entry. On 120 points centred on x = 0 with spacing h = 1/8 in ξ, the operator −d²/dξ² is represented by the matrix with diagonal elements π²/(3h²) and off-diagonal elements 2(−1)^(i−j)/[h²(i−j)²]. Adding a²(W² ∓ W′) on the diagonal, exponentiating both matrices and subtracting their traces gives Δ = 0.7717.

As t → ∞ the index tends to 1, the count of the single normalisable stationary state P ∝ exp[−U/(k_B T)]. By (2), any other potential that satisfies the premises of case C and has the same two far slopes, the same T and the same D gives the same Δ at each time, whatever its barrier.